\section*{A Recovered Contact Angle Does Not Prove Full-Depth Repair}

\section*{What the drop can feel}

\textbf{Q.} Oxygen radicals stripped methyl groups from the pore walls of my low-$k$ film, and water then spread on it. After silylation the drop stands as it did on the undamaged film. The silanols must have been capped through the whole damaged depth.

\textbf{A.} The drop tells you about the outer surface. To judge the depth, ask how strongly water feels a silanol at depth $z$. Young's equation is $\gamma\cos\theta=\gamma_{SV}-\gamma_{SL}$, with $\gamma$ the surface tension of water and the other two the solid--vapour and solid--liquid tensions. The work of adhesion is $W=\gamma_{SV}+\gamma-\gamma_{SL}$, so
\begin{equation}
\cos\theta=-1+\frac{W}{\gamma}.
\end{equation}
Hydrogen bonds act at molecular contact, and I assign them to a top layer of thickness $a$. The longer-ranged part of $W$ comes from dispersion-type attractions, $-C/r^6$ per pair of molecules.

Let the water and the buried material be half-spaces a distance $d$ apart, with number densities $n_1$ and $n_2$. One molecule at height $s$ above a plane of the other material contributes
\[
\int_0^\infty\frac{2\pi\rho\,d\rho}{(\rho^2+s^2)^3}=\frac{\pi}{2s^4}.
\]
Summing over the planes below it, and then over the molecules above, gives
\[
\int_{y}^{\infty}\frac{\pi\,ds}{2s^4}=\frac{\pi}{6y^3},\qquad
\int_d^\infty\frac{\pi\,dy}{6y^3}=\frac{\pi}{12d^2}.
\]
With the Hamaker constant $A=\pi^2Cn_1n_2$, the adhesion is $A/(12\pi d^2)$. Material starting at depth $h$ lies at $d=D_0+h$, where $D_0$ is the contact gap. If damage raises its Hamaker constant with water by $\Delta A$, then
\begin{equation}
\Delta\cos\theta=\frac{\Delta A}{12\pi\gamma(D_0+h)^2}.
\label{buried}
\end{equation}

Take $\gamma=0.45$ eV/nm$^2$ and the round values $\Delta A=0.06$ eV and $D_0=0.20$ nm. For everything below 2 nm,
\[
\Delta\cos\theta=\frac{0.06}{12\pi(0.45)(2.2)^2}\approx7\times10^{-4}.
\]
Starting from $100^\circ$, the angle falls by about $0.04^\circ$. In this model, a perfect 2 nm skin hides whatever silanols lie beneath it.

\section*{Why the surface can finish first}

\textbf{Q.} That shows a thin skin could fool me. But the vapour enters the pores. Why would it repair the top and leave the rest?

\textbf{A.} Because silanols near the mouth consume it on the way down. Let $c(z,t)$ be the vapour density in the pores, $s(z,t)$ the silanol density per film volume, $\varepsilon$ the porosity, $D$ the effective diffusivity and $k$ the capping rate constant. Assume uniform initial damage $s_0$ down to depth $H$, constant $D$, and irreversible capping of one silanol per molecule. Then
\begin{align}
\varepsilon\,\partial_t c&=D\,\partial_z^2c-kcs,&
\partial_t s&=-kcs.
\end{align}
If $\varepsilon c_0/s_0\ll1$, where $c_0$ is the fixed density at the outer surface, the vapour stored in the pores is negligible. The first equation becomes $D\,\partial_z^2c=kcs=-\partial_t s$.

Define $u(z,t)=k\int_0^t c\,dt'$. The second balance gives $s=s_0e^{-u}$, so the remaining fraction is $g=s/s_0=e^{-u}$. Integrating the vapour balance over time gives
\[
\frac{D}{k}\,u''=s_0-s=s_0(1-e^{-u}),
\]
where primes denote depth derivatives. Hence
\begin{equation}
u''=\frac{1-e^{-u}}{\ell^2},\qquad \ell=\sqrt{\frac{D}{ks_0}},\qquad u(0)=kc_0t\equiv\tau,\quad u'(H)=0.
\label{u}
\end{equation}
The last condition says that the undamaged film below consumes no vapour. At the surface $g(0)=e^{-\tau}$, which does not contain $D$. The surface follows the dose $\tau$, while the depth also depends on $\ell$.

\textbf{Q.} Can you say how much is repaired without solving for the whole profile?

\textbf{A.} Yes. Let $R$ be the average of $g$ over the damaged depth. The capped thickness, meaning the thickness that the capped silanols would fill at their original density, is
\[
H(1-R)=\int_0^H(1-g)\,dz=\ell^2\int_0^Hu''\,dz=-\ell^2u'(0).
\]
To find $u'(0)$, multiply \eqref{u} by $u'$. With $F(u)=u+e^{-u}$, both sides are derivatives:
\[
\left(\tfrac12u'^2\right)'=\frac{F(u)'}{\ell^2}
\quad\Rightarrow\quad
u'^2=\frac{2}{\ell^2}\,[F(u)-F(u_H)],
\]
where $u_H=u(H)$ and I used $u'(H)=0$. Since $u''\ge0$, $u'$ rises to zero at $H$, so it is negative or zero above and the negative root applies:
\begin{equation}
H(1-R)=\ell\sqrt{2[F(\tau)-F(u_H)]}.
\end{equation}
For $u\ge0$, $F'(u)=1-e^{-u}\ge0$ and $F(0)=1$, so $F(u_H)\ge1$. Therefore
\begin{equation}
H(1-R)\le X=\ell\sqrt{2(\tau-1+e^{-\tau})},\qquad R\ge1-\frac{X}{H}.
\label{bound}
\end{equation}
Also $u\le\tau$ everywhere, so $R\ge e^{-\tau}$. A good angle establishes that $\tau$ is large, but it does not establish that $X$ reaches $H$.

\section*{Two films with nearly the same angle}

\textbf{Q.} Put numbers in. Would the two cases really look alike?

\textbf{A.} Take a model organosilicate film 100 nm thick, damaged to $H=50$ nm, with $\varepsilon=0.30$ and cylindrical pores of radius $r=1.0$ nm. Two silanols per nm$^2$ of wall give $s_0=2.0\times2\varepsilon/r=1.2$ nm$^{-3}$. The vapour is dimethylaminotrimethylsilane at 10 Torr and 400 K, so $c_0=p/(k_BT)=2.4\times10^{-4}$ nm$^{-3}$ and $\varepsilon c_0/s_0=6\times10^{-5}$. I choose a surface e-folding time $1/(kc_0)=12$ s. A 60 s exposure then gives $\tau=5$ and $g(0)=e^{-5}=0.0067$.

Now hold everything fixed except $D$. With tight pore necks let $\ell=5$ nm:
\[
X=5\sqrt{2(5-1+0.0067)}=14.2\ \mathrm{nm},\qquad
R\ge1-\frac{14.2}{50}=0.72.
\]
Solving \eqref{u} numerically by collocation gives $R=0.72$, so the bound is nearly attained. At 20 nm depth, 82\% of the silanols remain.

With open necks let $\ell=100$ nm. Now $X>H$ and the first bound says nothing, but the limit $\ell\gg H$ is simple. To leading order the right side of \eqref{u} is constant, so
\[
u\simeq\tau-\frac{1-e^{-\tau}}{\ell^2}\left(Hz-\frac{z^2}{2}\right).
\]
The depth average of the bracket is $H^2/3$. Expanding $e^{-u}$ for this small change gives
\[
R\simeq e^{-\tau}\left[1+(1-e^{-\tau})\frac{H^2}{3\ell^2}\right]\approx0.0073,
\]
which agrees with the numerical solution. In the model, this film is repaired nearly throughout.

For the angle, suppose that the repaired and deeply damaged surfaces have $\theta_r=100^\circ$ and $\theta_d=30^\circ$, and that $\cos\theta$ is linear in $g$. A slice at depth $z$ has the weight obtained by differentiating \eqref{buried}:
\[
\cos\theta=\cos\theta_r+(S-T)\langle g\rangle_a+
\int_a^H\frac{\Delta A\,g(z)\,dz}{6\pi\gamma(D_0+z)^3}.
\]
Here $S=\cos\theta_d-\cos\theta_r$, $\langle g\rangle_a$ is the average over the top $a=0.5$ nm, and $T$ is \eqref{buried} at $h=a$. Subtracting $T$ avoids counting the buried attraction twice. Using $g(0)$ alone gives $\cos\theta\approx-0.1736+0.0067(1.04)=-0.167$, or $99.6^\circ$. The full expression gives $99.5^\circ$ for the tight film and $99.6^\circ$ for the open one. One retains 72\% of its silanols and the other 0.7\%.

\textbf{Q.} So I should expose the tight film a little longer, until the angle stops rising?

\textbf{A.} The angle stops rising too early to guide you. In the tight film it is $77^\circ$ at 12 s, $91^\circ$ at 24 s and $100^\circ$ at 120 s, while $R$ is 0.91, 0.85 and 0.58. These angles assume that the drop stays on top of the film. Where the pore walls have an angle below $90^\circ$, as they may at 12 s, water can be drawn into the pores and change the reading. For large $\tau$, \eqref{bound} gives $X\simeq\ell\sqrt{2(\tau-1)}$, so depth grows roughly as the square root of time. Setting $X=H$ requires
\[
\tau\simeq1+\frac{H^2}{2\ell^2}=51,
\]
or 612 s. At constant $D$, half that time can cap at most 35 nm of the 50 nm. At 612 s the numerical solution still has $R=0.014$, and $R$ falls below $10^{-3}$ by 660 s without ever reaching zero.

\section*{Does the buried damage matter?}

\textbf{Q.} If the skin repels water, perhaps the silanols underneath are harmless.

\textbf{A.} It can keep liquid out. If the repaired pore wall itself has a contact angle of $100^\circ$, the macroscopic estimate of the entry pressure is $2\gamma|\cos\theta|/r=25$ MPa, against about 140 Pa inside a drop of 1 mm radius. The angle of a drop on a porous surface can differ from that of the pore wall, so this is a condition and not a result of the drop test. If 30\% of the outer surface is open pore mouth, the Cassie rule $\cos\theta=0.7\cos\theta_{\rm wall}-0.3$ turns a reading of $100^\circ$ into a wall angle of about $80^\circ$, and such pores would draw liquid in. Vapour needs no meniscus to enter. If the pores remain passable, it can diffuse through the skin and adsorb below.

A capacitor responds to that water. In atomic units the displacement is $\mathcal D=\kappa E$, and it is the same at every depth if the film holds no free charge. The voltage is $V=\mathcal D\int_0^L dz/\kappa$. A uniform film of the same thickness $L$ would have $V=\mathcal DL/\kappa_{\rm eff}$, so
\begin{equation}
\frac{L}{\kappa_{\rm eff}}=\int_0^L\frac{dz}{\kappa(z)}.
\end{equation}
Let $\kappa=2.5+g$ in the damaged zone after moisture uptake, and 2.5 below it. Before repair,
\[
\kappa_{\rm eff}=\frac{100}{50/3.5+50/2.5}=2.92.
\]
After repair the integral gives 2.80 for the tight film and 2.50 for the open one. The tight film has recovered $(2.917-2.797)/(2.917-2.500)=29\%$ of the permittivity shift, although its angle is within half a degree of the repaired value (within one degree if $a$ is raised to 2 nm). The rule $\kappa=2.5+g$ assumes that a capped wall has the permittivity of the undamaged one. It leaves out the added material: replacing Si--CH$_3$ by Si--O--Si(CH$_3$)$_3$ adds one OSi(CH$_3$)$_2$ unit of roughly 0.13 nm$^3$ per site, or 0.15 of the film volume if every site is capped, which is half the pore space. A Clausius--Mossotti estimate with the permittivity of silicone, about 2.7, puts a fully capped zone near 2.9, the open film near 2.7 and the tight film near 2.85. The two films still differ, but the return to 2.50 is a property of the assumed rule.

\textbf{Q.} Is an increase of 1.0 in $\kappa$ plausible for adsorbed water?

\textbf{A.} For free dipoles $\mu$ at density $N$, the Boltzmann average in a weak field is $\langle\cos\vartheta\rangle\simeq\mu E/(3k_BT)$. The polarization is $P=N\mu\langle\cos\vartheta\rangle$, and $\Delta\kappa=4\pi P/E$, so
\[
\Delta\kappa=\frac{4\pi N\mu^2}{3k_BT}.
\]
With a rough $\mu=0.04\,e$ nm at 300 K, one water per silanol adds 0.45. An increase of 1.0 needs about 2.2 waters per silanol. This estimate omits local fields and hindered rotation. It also assumes that the pores do not fill with liquid. For a wall angle of $30^\circ$, the macroscopic Kelvin equation puts filling at a relative humidity of
\[
\exp\left(-\frac{2\gamma v\cos\theta_d}{rk_BT}\right)\approx0.40,
\]
where $v=0.030$ nm$^3$ is the volume per molecule in liquid water. Above that humidity the increase in $\kappa$ would be larger. Either way, a freshly dried film may look better than one that has stood in humid air.

\section*{Real films and a sound test}

\textbf{Q.} How close is your tight film to a real one?

\textbf{A.} The thickness, porosity, pore size and permittivities are rough typical values for porous organosilicates. The two values of $\ell$ are choices. The tight one implies $D=\ell^2ks_0=1.0\times10^{-10}$ cm$^2$/s. Free molecular flight between pore walls, $D=\varepsilon(2r/3)\bar v$ with mean speed $\bar v$, would give $5\times10^{-4}$ cm$^2$/s. The tight example therefore represents necks that strongly obstruct a bulky molecule, and it should not be assigned to every low-$k$ film. Even the film I called open has $D=4\times10^{-8}$ cm$^2$/s, far below free flight, so its necks are open only by comparison. Real capping also narrows the pores. If $D$ falls linearly with the capped fraction to one tenth, time-stepping the original balances raises $R$ from 0.72 to 0.82 at 60 s, and from 0.014 to 0.58 at 612 s. Crowding sets another limit. A trimethylsilyl group covers roughly 0.43 nm$^2$, so two per nm$^2$ take up 86\% of a flat wall. In a pore of 1 nm radius the groups stand about 0.2 nm inside the wall, where the area is a fifth smaller, and they would no longer all fit. Irregular placement matters more. If the silanols sit at fixed random positions and are capped irreversibly in random order by hard discs of this footprint, capping jams with about 60\% of them uncapped even on a flat wall. Many silanols may therefore stay uncapped where vapour is plentiful, and the 0.7\% of the open film holds only for the model without crowding. In the tight film $\ell$ is only 2.5 pore diameters, so the continuum profile is itself approximate; I have not estimated that error.

\textbf{Q.} Then what may I conclude from the recovered angle, and what should I measure next?

\textbf{A.} Conclude that the outermost surface is hydrophobic again. The angle does not show that repair failed below, since the open film has it too. For the depth, compare the infrared O--H absorption before damage, after damage and after repair. In transmission through a thin film it responds to silanols at all depths, provided that adsorbed water is removed or separated in the spectrum. Capacitance after a controlled humidity exposure tests the electrical consequence. Neither resolves depth, so use a composition depth profile if you need to know where the remaining damage lies.

Numerical values quoted here were computed with a short program.
